# Injection-Dependent Lifetime from Photoconductance Decay: Window Choice and Bias: a numerical check

```python
"""Lifetime from a noisy photoconductance decay: result under test.
For u = ln(excess density) and decay rate r(u) = 1/lifetime, a least-squares
slope over half-width h overestimates r by the fraction
    b = (h^2/10) * (1/2) d^2(r^2)/du^2,
and the half-width with least mean-square slope error, counting only this bias
and the noise scatter (not the bias s^2 from the logarithm), obeys
    h^7 = 112.5 s^2 dt / (r * (1/2) d^2(r^2)/du^2)^2,
where s = noise/density and dt = sample spacing.
The synthetic wafer has bulk recombination and a charged Si/SiO2 surface of
known recombination velocity S. Lengths in cm, densities in cm^-3, times in s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.signal import savgol_filter
from scipy.stats import norm

rng = np.random.default_rng(12345)
temperature = 300.0
kT = const.k * temperature
q = const.e
eps = 11.7 * const.epsilon_0 / 100.0      # F/cm
doping = 1e15                             # n-type
width = 0.02
fixed_charge = 1e11                       # elementary charges per cm^2
Sp, Sn = 100.0, 1000.0                    # capture velocities, cm/s
tau_p, tau_n = 1e-3, 1e-3
dt = 2e-6
noise = 5e13
start_density = 3e16

# ---------- known surface and bulk recombination ----------
charge_term = (q * fixed_charge) ** 2 / (2 * eps * kT)


def band_bending(dn):
    n, p = doping + dn, dn

    def balance(psi):
        return (n * (np.expm1(psi) - psi) + p * (np.expm1(-psi) + psi)
                - charge_term)
    return brentq(balance, 0.0, 40.0, xtol=1e-13)


def surface_velocity(dn):
    psi = band_bending(dn)
    n_s, p_s = (doping + dn) * np.exp(psi), dn * np.exp(-psi)
    return (doping + dn) / (n_s / Sp + p_s / Sn)


def bulk_rate(dn):
    return 1.0 / (tau_p + tau_n * dn / (doping + dn))


u_grid = np.linspace(np.log(1e13), np.log(1e17), 500)
S_grid = np.array([surface_velocity(x) for x in np.exp(u_grid)])
lnS = CubicSpline(u_grid, np.log(S_grid))
rate_grid = bulk_rate(np.exp(u_grid)) + 2 * S_grid / width
rate = CubicSpline(u_grid, rate_grid)
rate_squared = CubicSpline(u_grid, rate_grid ** 2)


def S_of(dn):
    return np.exp(lnS(np.log(dn)))


# Band bending against a direct solution of Poisson's equation
dn_test = 1e15
n_b, p_b = doping + dn_test, dn_test
debye = np.sqrt(eps * kT / (q ** 2 * (n_b + p_b)))
surface_slope = -q ** 2 * fixed_charge * debye / (eps * kT)


def poisson(x, y):
    return np.vstack([y[1], (n_b * np.expm1(y[0]) - p_b * np.expm1(-y[0]))
                      / (n_b + p_b)])


x_mesh = np.linspace(0, 12, 300)
bvp = solve_bvp(poisson,
                lambda a, b: np.array([a[1] - surface_slope, b[0]]),
                x_mesh, np.vstack([2.5 * np.exp(-x_mesh),
                                   -2.5 * np.exp(-x_mesh)]),
                tol=1e-6, max_nodes=20000)
psi_test = band_bending(dn_test)
assert bvp.success and abs(bvp.y[0, 0] - psi_test) < 1e-3

# Surface rate against a solved trap occupation with thermal emission
n_s, p_s = n_b * np.exp(psi_test), p_b * np.exp(-psi_test)
n_emit = 1e10                              # midgap level, rough value


def electron_capture(f):
    return Sn * (n_s * (1 - f) - n_emit * f)


def hole_capture(f):
    return Sp * (p_s * f - n_emit * (1 - f))


filled = brentq(lambda f: electron_capture(f) - hole_capture(f), 0, 1,
                xtol=1e-15)
assert abs(hole_capture(filled) / (S_of(dn_test) * dn_test) - 1) < 1e-3

# ---------- synthetic decay ----------
decay = solve_ivp(lambda t, y: -rate(y), (0, 4.5e-3),
                  [np.log(start_density)], method="DOP853", rtol=1e-11,
                  atol=1e-12, dense_output=True, max_step=5e-5)
assert decay.success


def log_density(t):
    return decay.sol(np.asarray(t))[0]


def time_of(dn):
    return brentq(lambda t: float(log_density(t)) - np.log(dn), 0, 4.5e-3,
                  xtol=1e-14)


def offsets(m):
    return np.arange(-m, m + 1)


def fitted_rate(y, m):
    k = offsets(m)
    return -(y @ k) / (dt * (k @ k))


def half_curvature(dn):
    return 0.5 * float(rate_squared(np.log(dn), 2))


def predicted_bias(curvature, m):
    return curvature * dt ** 2 * (3 * m * m + 3 * m - 1) / 30


def best_half_width(r, curvature, s):
    return (112.5 * s ** 2 * dt / (r * curvature) ** 2) ** (1 / 7)


def slope_sd(s, m):
    k = offsets(m)
    return s / (dt * np.sqrt(k @ k))


# ---------- bias, scatter and best window at three densities ----------
targets = [1e16, 3e15, 1e15]
info = {}
for dn in targets:
    t0, r, s = time_of(dn), float(rate(np.log(dn))), noise / dn
    curv = half_curvature(dn)
    clean = log_density(t0 + dt * offsets(25))
    small = fitted_rate(clean, 25) / r - 1
    assert abs(small / predicted_bias(curv, 25) - 1) < 0.03

    h = best_half_width(r, curv, s)
    m = int(round(h / dt))
    clean = log_density(t0 + dt * offsets(m))
    bias = fitted_rate(clean, m) / r - 1
    formula_bias = predicted_bias(curv, m)
    assert abs(bias / formula_bias - 1) < 0.10

    # direct search for the window with least squared smoothing bias plus
    # variance (the bias from the logarithm is left out)
    widths = np.arange(5, int(1.8 * m))
    errors = []
    for trial in widths:
        k = offsets(trial)
        y = log_density(t0 + dt * k)
        variance = np.sum((k * noise / np.exp(y)) ** 2) / (dt * (k @ k)) ** 2
        errors.append((fitted_rate(y, trial) - r) ** 2 + variance)
    h_search = widths[int(np.argmin(errors))] * dt
    assert abs(h_search / h - 1) < 0.15

    # many noisy traces
    traces = 8000
    noisy = np.log(np.exp(clean)
                   + noise * rng.standard_normal((traces, 2 * m + 1)))
    estimates = fitted_rate(noisy, m) / r
    mean_bias, scatter = estimates.mean() - 1, estimates.std()
    expected = formula_bias + s ** 2
    assert (abs(mean_bias - expected)
            < 0.1 * expected + 4 * scatter / np.sqrt(traces))
    k = offsets(m)
    direct_sd = np.sqrt(np.sum((k * noise / np.exp(clean)) ** 2)) / (
        dt * (k @ k)) / r
    assert abs(scatter / direct_sd - 1) < 0.06
    assert abs(scatter / (slope_sd(s, m) / r) - 1) < 0.25
    info[dn] = dict(t0=t0, r=r, s=s, curv=curv, h=h, m=m, bias=bias,
                    formula=formula_bias, search=h_search, mean=mean_bias,
                    scatter=scatter, S=float(S_of(dn)))
    if dn == 1e15:                         # reciprocal taken too early
        raw = -np.diff(noisy, axis=1) / dt
        wrong_sign = np.mean(raw < 0)
        expected_wrong = norm.cdf(-r * dt / (np.sqrt(2) * s))
        assert abs(wrong_sign - expected_wrong) < 0.01
        early_reciprocal = np.median(np.mean(1 / raw, axis=1))
        assert abs(early_reciprocal) < 0.2 / r

# ---------- biases from logarithm and reciprocal at low density ----------
dn_low, m_low, traces_low = 5e14, 100, 20000
r_low, s_low = float(rate(np.log(dn_low))), noise / dn_low
clean = log_density(time_of(dn_low) + dt * offsets(m_low))
noisy = np.log(np.exp(clean) + noise
               * rng.standard_normal((traces_low, 2 * m_low + 1)))
g_low = fitted_rate(noisy, m_low)
smooth_low = fitted_rate(clean, m_low) / r_low - 1
log_bias = g_low.mean() / r_low - 1 - smooth_low
assert (abs(log_bias - s_low ** 2) < 0.1 * s_low ** 2
        + 4 * g_low.std() / r_low / np.sqrt(traces_low))
reciprocal_bias = np.mean(1 / g_low) * g_low.mean() - 1
relative_variance = g_low.var() / g_low.mean() ** 2
assert abs(reciprocal_bias / relative_variance - 1) < 0.05

# ---------- two-window cancellation at the highest density ----------
top = info[1e16]
m1, m2 = top["m"], 2 * top["m"]
wide = fitted_rate(log_density(top["t0"] + dt * offsets(m2)), m2)
narrow = fitted_rate(log_density(top["t0"] + dt * offsets(m1)), m1)
combined_bias = (4 * narrow - wide) / (3 * top["r"]) - 1
assert abs(combined_bias) < 0.2 * abs(top["bias"])
k1, k2 = offsets(m1), offsets(m2)
w1 = np.zeros(2 * m2 + 1)
w1[m2 - m1:m2 + m1 + 1] = k1 / (k1 @ k1)
w2 = k2 / (k2 @ k2)
variance_factor = np.sum(((4 * w1 - w2) / 3) ** 2) / np.sum(w1 ** 2)
assert abs(variance_factor - 121 / 72) < 0.03

# ---------- complete algorithm on one trace, without the known truth ----------
t_trace = np.arange(0, time_of(4e14), dt)
trace = np.log(np.exp(log_density(t_trace))
               + noise * rng.standard_normal(len(t_trace)))
mp = 50
u_pilot = savgol_filter(trace, 2 * mp + 1, 2)
g_pilot = -savgol_filter(trace, 2 * mp + 1, 2, deriv=1, delta=dt)

# smoothing followed by differencing gives the fitted slope
j = np.arange(-mp, mp)
kp = offsets(mp)
parabola = (mp * (mp + 1) - j * (j + 1)) / (2 * (kp @ kp))
before = np.diff(np.convolve(trace, parabola, "valid")) / dt
after = np.convolve(np.diff(trace) / dt, parabola, "valid")
assert np.allclose(before, -g_pilot[mp:-mp], rtol=1e-7, atol=1e-5)
assert np.allclose(before, after, rtol=1e-7, atol=1e-5)

index = np.arange(mp, len(trace) - mp)
index = index[u_pilot[index] > np.log(7e14)]
x_pilot = np.exp(u_pilot[index]) / 1e16
poly = np.poly1d(np.polyfit(x_pilot, g_pilot[index], 2, w=x_pilot))
recovered = {}
for dn in targets:
    x = dn / 1e16
    r_u = x * poly.deriv(1)(x)
    r_uu = r_u + x ** 2 * poly.deriv(2)(x)
    curv = r_u ** 2 + poly(x) * r_uu
    h = best_half_width(poly(x), curv, noise / dn)
    assert 0.7 < h / info[dn]["h"] < 1.4
    centre = mp + int(np.argmax(u_pilot[mp:] < np.log(dn)))
    m = min(int(round(h / dt)), centre, len(trace) - 1 - centre)
    fit = np.polyfit(offsets(m) * dt * 1e3,
                     trace[centre - m:centre + m + 1], 2)
    r_hat, dn_hat = -fit[1] * 1e3, np.exp(fit[2])
    r_true = float(rate(np.log(dn_hat)))
    S_hat = width / 2 * (r_hat - bulk_rate(dn_hat))
    limit = (4 * slope_sd(noise / dn, m) / r_true
             + 2 * predicted_bias(info[dn]["curv"], m) + (noise / dn) ** 2)
    assert abs(r_hat / r_true - 1) < limit
    recovered[dn] = (m * dt, dn_hat, 1 / r_hat, 1 / r_true, S_hat,
                     float(S_of(dn_hat)))

# ---------- neglected effects ----------
# Finite diffusion: half wafer, using a rough low-injection hole diffusivity.
# At 1e16 cm^-3 transport is ambipolar, with about 15-18 cm^2/s, and the shift
# is then smaller, about -0.5 to -0.6 %.
diffusivity, cells = 12.0, 40
dx = width / 2 / cells


def diffusion(t, z):
    n = z * 1e16
    edge = n[-1] - S_of(n[-1]) * n[-1] * dx / (2 * diffusivity)
    inner = diffusivity * np.diff(n) / dx
    right = np.append(inner, -S_of(edge) * edge)
    left = np.insert(inner, 0, 0.0)
    return ((right - left) / dx - n * bulk_rate(n)) / 1e16


profile = solve_ivp(diffusion, (0, 6e-4), np.full(cells, 3.0), method="BDF",
                    rtol=1e-8, atol=1e-10, dense_output=True)
assert profile.success
t_cross = brentq(lambda t: profile.sol(t).mean() - 1, 1e-5, 6e-4)
z = profile.sol(t_cross)
profile_shift = -diffusion(0, z).mean() / z.mean() / top["r"] - 1
surface_share = 2 * top["S"] / width / top["r"]
profile_formula = (-surface_share * (1 + float(lnS(np.log(1e16), 1)))
                   * top["S"] * width / (6 * diffusivity))
assert abs(profile_shift / profile_formula - 1) < 0.07

# Mobility falling with carrier density, rough smooth model.
# The error is taken at fixed true density. Constant mobility also shifts the
# reported density; with the dark mobility, the lifetime-density curve is off
# by only about 4-5 %.


def relative_mobility(dn):
    return 1 / (1 + ((doping + dn) / 1e17) ** 0.7)


clean = log_density(top["t0"] + dt * offsets(25))
signal = clean + np.log(relative_mobility(np.exp(clean)))
mobility_error = top["r"] / fitted_rate(signal, 25) - 1
a = ((doping + 1e16) / 1e17) ** 0.7
beta = -0.7 * a / (1 + a) * 1e16 / (doping + 1e16)
assert abs(mobility_error - (1 / (1 + beta) - 1)) < 0.004

# Rough Auger and radiative coefficients at 1e16 cm^-3
auger_rate = 2e-30 * 1e16 * (doping + 1e16)
radiative_rate = 5e-15 * (doping + 1e16)
false_S = width / 2 * (auger_rate + radiative_rate)
surface_charge_share = 2 * fixed_charge / (1e15 * width)

# ---------- report ----------
print(f"temperature {temperature:.0f} K; thickness {width*1e4:.0f} um")
print(f"doping {doping:.1e} cm^-3; oxide charge {fixed_charge:.1e} cm^-2")
print(f"capture velocities Sp {Sp:.0f}, Sn {Sn:.0f} cm/s")
print(f"bulk tau_p {tau_p*1e3:.1f}, tau_n {tau_n*1e3:.1f} ms")
print(f"start {start_density:.1e}, noise {noise:.1e} cm^-3")
print(f"sample spacing {dt*1e6:.1f} us")
print(f"band bending at 1e15 cm^-3: {psi_test:.4f} kT")
print(f"same from Poisson solution: {bvp.y[0, 0]:.4f} kT")
for dn in targets:
    d = info[dn]
    amp = d["r"] * width / (2 * d["S"])
    print(f"[{dn:.0e} cm^-3] tau {1e6/d['r']:.1f} us, S {d['S']:.2f} cm/s")
    print(f"  time {d['t0']*1e6:.1f} us; bulk rate {bulk_rate(dn):.1f} 1/s")
    print(f"  rate {d['r']:.1f} 1/s; half (r^2)'' {d['curv']:.4e} 1/s^2")
    print(f"  best h {d['h']*1e6:.1f} us; search {d['search']*1e6:.1f} us")
    print(f"  smoothing bias {100*d['bias']:.3f} %, "
          f"formula {100*d['formula']:.3f} %")
    print(f"  noisy mean bias {100*d['mean']:.3f} %, "
          f"scatter {100*d['scatter']:.3f} %")
    print(f"  S amplification {amp:.3f}; S bias {100*amp*d['mean']:.3f} %")
m_mid = info[3e15]["m"]
print(f"leading-order bias at 1e16 with 3e15 window: "
      f"{100*predicted_bias(top['curv'], m_mid):.3f} %")
print(f"leading-order scatter at 1e15 with 1e16 window: "
      f"{100*slope_sd(0.05, m1)/info[1e15]['r']:.2f} %")
print(f"raw slopes of wrong sign at 1e15: {100*wrong_sign:.2f} %")
print(f"early-reciprocal median lifetime: {early_reciprocal*1e6:.2f} us")
print(f"at 5e14, h=200 us: log bias {100*log_bias:.3f} %, "
      f"s^2 {100*s_low**2:.3f} %")
print(f"  reciprocal bias {100*reciprocal_bias:.3f} %, "
      f"variance {100*relative_variance:.3f} %")
print(f"two-window bias at 1e16: {100*combined_bias:.4f} %")
print(f"two-window variance factor: {variance_factor:.3f}")
for dn in targets:
    h, dn_hat, tau_hat, tau_true, S_hat, S_true = recovered[dn]
    print(f"one trace: n {dn_hat:.3e} cm^-3, h {h*1e6:.0f} us")
    print(f"  tau {tau_hat*1e6:.1f} us, true {tau_true*1e6:.1f} us")
    print(f"  S {S_hat:.2f} cm/s, true {S_true:.2f} cm/s")
print(f"low-injection hole diffusivity used {diffusivity:.0f} cm^2/s")
print(f"profile rate shift at 1e16: {100*profile_shift:.3f} %, "
      f"formula {100*profile_formula:.3f} %")
print(f"constant-mobility lifetime error at true density 1e16: {100*mobility_error:.2f} %")
print(f"Auger {auger_rate:.0f}, radiative {radiative_rate:.0f} 1/s at 1e16")
print(f"false S if both are omitted: {false_S:.2f} cm/s")
print(f"surface charge / excess carriers at 1e15: "
      f"{100*surface_charge_share:.2f} %")
print("all good")
```

Printed output:

```
temperature 300 K; thickness 200 um
doping 1.0e+15 cm^-3; oxide charge 1.0e+11 cm^-2
capture velocities Sp 100, Sn 1000 cm/s
bulk tau_p 1.0, tau_n 1.0 ms
start 3.0e+16, noise 5.0e+13 cm^-3
sample spacing 2.0 us
band bending at 1e15 cm^-3: 2.8831 kT
same from Poisson solution: 2.8831 kT
[1e+16 cm^-3] tau 369.9 us, S 21.80 cm/s
  time 321.7 us; bulk rate 523.8 1/s
  rate 2703.7 1/s; half (r^2)'' 2.9704e+06 1/s^2
  best h 98.1 us; search 98.0 us
  smoothing bias 0.291 %, formula 0.291 %
  noisy mean bias 0.289 %, scatter 0.333 %
  S amplification 1.240; S bias 0.358 %
[3e+15 cm^-3] tau 625.2 us, S 10.28 cm/s
  time 913.5 us; bulk rate 571.4 1/s
  rate 1599.5 1/s; half (r^2)'' 1.1611e+06 1/s^2
  best h 210.2 us; search 210.0 us
  smoothing bias 0.522 %, formula 0.517 %
  noisy mean bias 0.553 %, scatter 0.635 %
  S amplification 1.556; S bias 0.860 %
[1e+15 cm^-3] tau 815.5 us, S 5.60 cm/s
  time 1718.4 us; bulk rate 666.7 1/s
  rate 1226.2 1/s; half (r^2)'' 3.5163e+05 1/s^2
  best h 436.6 us; search 438.0 us
  smoothing bias 0.684 %, formula 0.672 %
  noisy mean bias 0.972 %, scatter 0.905 %
  S amplification 2.192; S bias 2.130 %
leading-order bias at 1e16 with 3e15 window: 1.322 %
leading-order scatter at 1e15 with 1e16 window: 7.17 %
raw slopes of wrong sign at 1e15: 48.53 %
early-reciprocal median lifetime: 1.24 us
at 5e14, h=200 us: log bias 1.058 %, s^2 1.000 %
  reciprocal bias 0.288 %, variance 0.286 %
two-window bias at 1e16: 0.0028 %
two-window variance factor: 1.679
one trace: n 9.983e+15 cm^-3, h 94 us
  tau 370.6 us, true 370.2 us
  S 21.75 cm/s, true 21.78 cm/s
one trace: n 2.999e+15 cm^-3, h 216 us
  tau 622.0 us, true 625.3 us
  S 10.36 cm/s, true 10.28 cm/s
one trace: n 9.946e+14 cm^-3, h 470 us
  tau 800.4 us, true 816.1 us
  S 5.82 cm/s, true 5.58 cm/s
low-injection hole diffusivity used 12 cm^2/s
profile rate shift at 1e16: -0.768 %, formula -0.775 %
constant-mobility lifetime error at true density 1e16: 12.54 %
Auger 220, radiative 55 1/s at 1e16
false S if both are omitted: 2.75 cm/s
surface charge / excess carriers at 1e15: 1.00 %
all good
```
